# Carbon deposit at the edge of a 13.5 nm mirror footprint## Problem

A mirror in vacuum is lit at a wavelength of 13.5 nm over a long, straight strip. Hydrocarbon molecules arrive uniformly on lit and dark surface, diffuse along it, and leave by desorption. In the light, photons also crack them into immobile carbon.

**Conditions**

| Quantity | Symbol | Value |
|---|---|---|
| Wavelength | $\lambda$ | 13.5 nm |
| Intensity on the strip | $I$ | 1 W/cm² |
| Adsorbing molecular flux | $F$ | 10¹⁰ cm⁻² s⁻¹ |
| Strip width | $w$ | 0.5 mm |
| Exposure time | $t$ | 36000 s |

**Assumed parameters of the model**

| Quantity | Symbol | Assumed value |
|---|---|---|
| Desorption rate, light and dark | $k_o$ | 0.01 s⁻¹ |
| Cracking cross-section per incident photon | $\sigma$ | 10⁻¹⁷ cm² |
| Surface diffusion coefficient, light and dark | $D$ | 10⁻⁵ cm²/s |
| Carbon atoms left per cracked molecule | $\nu$ | 10 |
| Carbon atom density of the deposit | $c$ | 10²³ cm⁻³ |
| Adsorption site density | $n_s$ | 10¹⁴ cm⁻² |

Find:

1. the adsorbate density at the edge of the strip;
2. the deposit thickness just inside the edge and far inside the strip;
3. the extra cross-sectional area of deposit at one edge;
4. the relative change in edge density caused by the finite strip width.

**Premises.** Coverage is low, so $F$, $D$ and the loss rates per molecule are taken as independent of the adsorbate density $n$. The light ends in a sharp step, and the density is continuous across it. The adsorbate is in steady state throughout the exposure, and the growing deposit leaves all parameters unchanged. The dark surface extends without bound on both sides of the strip. For parts 1 to 3, the second edge is taken to be infinitely far away; part 4 removes this simplification.

## Solution

### Loss rates and plateau densities

One photon carries the energy $hc/\lambda$, so the photon flux is

$$\Phi=\frac{I\lambda}{hc}.$$

This gives $\Phi$ = 6.80 × 10¹⁶ cm⁻² s⁻¹. The cracking rate per adsorbed molecule is $k_p=\sigma\Phi$ = 0.680 s⁻¹.

Desorption and cracking act in parallel in the light. The total loss rate there is

$k_i=k_o+k_p$ = 0.01 s⁻¹ + 0.680 s⁻¹ = 0.690 s⁻¹.

Far from the edge, diffusion brings no net supply, and arrival balances loss:

- in the light, $N_i=F/k_i$ = 1.45 × 10¹⁰ cm⁻²;
- in darkness, $N_o=F/k_o$ = 1.00 × 10¹² cm⁻².

### 1. Density at the edge

Let $x$ be the position relative to the edge, with light at $x<0$ and darkness at $x>0$. Arrival, loss and diffusion balance on each side:

$$D\frac{d^2n}{dx^2}-kn+F=0,\qquad k=\begin{cases}k_i,&x<0\\k_o,&x>0.\end{cases}$$

Define the diffusion lengths $L_i=\sqrt{D/k_i}$ and $L_o=\sqrt{D/k_o}$. With edge density $n_0$, the bounded solutions are

$$n=N_i+(n_0-N_i)e^{x/L_i}\quad(x<0),$$

$$n=N_o-(N_o-n_0)e^{-x/L_o}\quad(x>0).$$

No molecules are created or lost on the edge line itself, so the diffusive flux is continuous. Since $D$ is the same on both sides, the slopes match:

$$\frac{n_0-N_i}{L_i}=\frac{N_o-n_0}{L_o}.$$

Multiply by $\sqrt D$ and collect the terms in $n_0$:

$$n_0=\frac{N_i\sqrt{k_i}+N_o\sqrt{k_o}}{\sqrt{k_i}+\sqrt{k_o}}.$$

Now insert $N_i=F/k_i$ and $N_o=F/k_o$. The numerator becomes

$$\frac{F}{\sqrt{k_i}}+\frac{F}{\sqrt{k_o}}=\frac{F\left(\sqrt{k_i}+\sqrt{k_o}\right)}{\sqrt{k_ik_o}}.$$

The sum of square roots cancels, leaving

$$\boxed{n_0=\frac{F}{\sqrt{k_ik_o}}=\sqrt{N_iN_o}}$$

The edge density is the geometric mean of the two plateau densities. The diffusion coefficient has cancelled.

For the model mirror, $n_0$ = **1.20 × 10¹¹ cm⁻²**.

The density rises from $N_i$ in the light to $N_o$ in darkness, so the coverage stays below $N_o/n_s$ = 0.0100.

### 2. Deposit thickness

Each unit area of lit surface cracks $k_pn$ molecules per unit time. Each cracked molecule leaves $\nu$ carbon atoms, and the deposit holds $c$ atoms per unit volume. After time $t$ the thickness is therefore

$$H=\frac{\nu k_p n t}{c}.$$

The units combine as s⁻¹ · cm⁻² · s / cm⁻³ = cm.

- Just inside the edge, $n=n_0$ gives $H_0$ = **2.95 nm**.
- Far inside the strip, $n=N_i$ gives $H_i$ = **0.355 nm**.

Their ratio is

$$r=\frac{H_0}{H_i}=\frac{n_0}{N_i}=\sqrt{\frac{k_i}{k_o}},$$

which equals 8.30. The deposit is thickest at the edge because molecules diffuse in from the more densely covered dark surface. On the dark side the cracking rate is zero, so the model deposit ends in a step at $x=0$.

### 3. Extra deposit at one edge

The thickness above the plateau follows the adsorbate profile and decays into the light as $e^{x/L_i}$. Its integral gives the extra cross-sectional area:

$$A=\int_{-\infty}^{0}(H_0-H_i)e^{x/L_i}\,dx=(H_0-H_i)L_i.$$

The decay length is $L_i$ = 0.0381 mm, so $A$ = **9.87 × 10⁴ nm²**. Thus $D$ affects the width of the ridge but not its height.

**Balance check.** The extra loss on the lit side, per unit length of edge, is $k_i(n_0-N_i)L_i$ = 2.78 × 10⁸ cm⁻¹ s⁻¹. On the dark side, arrival exceeds loss by $k_o(N_o-n_0)L_o$ = 2.78 × 10⁸ cm⁻¹ s⁻¹. The two agree: the dark side supplies the extra molecules lost in the light.

### 4. Effect of the second edge

Let $s$ be the position relative to the middle of the strip and $n_w$ the density at either edge. The symmetric solution in the light is

$$n=N_i+(n_w-N_i)\frac{\cosh(s/L_i)}{\cosh\left(w/2L_i\right)}.$$

Its slope at $s=w/2$ is $(n_w-N_i)\tau/L_i$, where $\tau=\tanh(w/2L_i)$. The dark solution keeps its earlier form, with $n_w$ in place of $n_0$. Matching slopes now gives

$$(n_w-N_i)\tau\sqrt{k_i}=(N_o-n_w)\sqrt{k_o}.$$

Solving for $n_w$ and dividing by $n_0$ gives

$$\frac{n_w}{n_0}=\frac{r+\tau}{1+r\tau},\qquad
\frac{n_w}{n_0}-1=\frac{(r-1)(1-\tau)}{1+r\tau}.$$

For $w$ = 0.5 mm, the relative increase is **3.12 × 10⁻⁶**. As $w/L_i$ grows without bound, $\tau$ tends to 1 and the geometric mean is recovered.